# Off-centre boron and effective-mass-like aluminium on the silicon site of SiC

Boron and aluminium both replace silicon in SiC, and both bring three valence electrons to a site with four carbon neighbours. Both are acceptors. Yet the hole of neutral aluminium is spread over many cells around an atom that stays close to the site centre, while neutral shallow boron moves away from one carbon neighbour, and that neighbour carries the largest single share of the hole. The electron count is the same, so it cannot by itself explain the difference.

Three energies decide the matter: the cost of displacing the dopant when all bonds are full, the energy the hole gains on the abandoned carbon, and the band energy the hole gives up by settling there.

## The missing electron

Let $\mathbf v_i$ be the unit vectors from the site to its four carbons, with $\mathbf v_i\cdot\mathbf v_j=-1/3$ for $i\ne j$. The negative acceptor has eight electrons in four bonds. The neutral one lacks an electron in a threefold set of bond combinations, $t_2$, which transform like a vector. The member pointing along $\mathbf v_1$ has amplitudes proportional to $\mathbf v_1\cdot\mathbf v_i$:

$$
\left(1,-\tfrac13,-\tfrac13,-\tfrac13\right),\qquad
\text{norm}^2=1+\tfrac39=\tfrac43 .
$$

Its weight on carbon 1, called C1, is therefore $1/(4/3)=3/4$. A local hole can thus favour one bond before any atom moves. This holds for both dopants.

## The cost of moving with full bonds

Move the dopant by $u$ away from C1, to $-u\mathbf v_1$, with the carbons fixed at distance $r$. The vector to carbon $i$ is $r\mathbf v_i+u\mathbf v_1$, so

$$
d_1=r+u,\qquad d_{2,3,4}=\sqrt{r^2+u^2-\tfrac23ru}.
$$

One bond lengthens and three shorten, as long as $u<2r/3$. For $r=1.888$ Å and $u=0.4$ Å the lengths are 2.29 Å and 1.79 Å.

Whether this is expensive depends on the length each bond prefers. Suppose each bond has energy $V(d)$. Its second-derivative matrix is $V''$ along the bond and $V'/r$ in the two transverse directions. Since $\sum_i\mathbf v_i\mathbf v_i^{T}=\frac43\mathbf 1$, the four bonds give the central atom the isotropic stiffness

$$
K=\tfrac43V''+\left(4-\tfrac43\right)\frac{V'}{r}
=\tfrac43\left(V''+\frac{2V'}{r}\right).
$$

For a Morse bond of natural length $r_0$, depth $D_e$ and range parameter $a_M$, put $\delta=r-r_0$ and $k=2D_ea_M^2$. To first order in $\delta$,

$$
V''=k\left(2e^{-2a_M\delta}-e^{-a_M\delta}\right)\simeq k(1-3a_M\delta),
\qquad V'\simeq k\delta,
$$

$$
K\simeq\tfrac43k\left[1-\left(3a_M-\frac2r\right)\delta\right].
$$

Stretching softens the site if $a_M>2/(3r)$, here about 0.35 Å$^{-1}$. Covalent bonds have $a_M$ of roughly 1 to 2 Å$^{-1}$, so a small atom in a large cage is soft and a large atom in a small cage is stiff, each relative to its own unstrained bonds.

To put numbers on this, take clusters X(CH$_3$)$_4$ with X = B or Al. The carbons sit at their 3C-SiC positions, and hydrogen replaces the outer silicon. The level is Hartree–Fock with a small basis (3-21G on X and C, STO-3G on H). The fitted natural X–C lengths of the negative ions are 1.68 Å for boron and 2.06 Å for aluminium, against 1.888 Å in the host. Boron's bonds are stretched and aluminium's are compressed.

Let $W(u)$ be the energy of the negative ion relative to $u=0$. Tetrahedral symmetry forbids a linear term. From $W\simeq\frac12Ku^2$ at $u=0.2$ Å,

$$
K_{\rm B}\simeq\frac{2(0.370)}{0.2^2}=18.5,\qquad
K_{\rm Al}\simeq\frac{2(0.653)}{0.2^2}=32.7\ \text{eV/Å}^2 .
$$

These are effective values for a 0.2 Å move. Because $W$ is not exactly quadratic, the curvature at the centre is larger: 19.6 eV/Å$^2$ for boron and 39.0 eV/Å$^2$ for aluminium. All these values are positive, and $W$ rises at every sampled displacement. In this model negative boron is stable against this displacement, soft though it is. It takes the hole to drive the atom away.

## The gain from a hole on C1

Let $E_0(u)$ be the neutral cluster's energy relative to $u=0$, with the hole kept on C1. The energy needed to remove an electron changes by $E_0-W$ during the displacement. Define

$$
D(u)=W(u)-E_0(u).
$$

A positive $D$ means that the electron level on C1 has risen, which lowers the energy of a hole there by $D$. The cluster energies at $u=0.4$ Å are, in eV:

| | $W$ | $D$ | $E_0=W-D$ |
|---|---:|---:|---:|
| B | 1.42 | 2.85 | −1.43 |
| Al | 2.20 | 2.63 | −0.42 |

The hole wells are similar. Of boron's 1.01 eV advantage, 0.78 eV comes from the smaller cost $W$ and 0.23 eV from the deeper well.

The same division follows from a linear force. With $D\simeq Fu$,

$$
E_0(u)\simeq\tfrac12Ku^2-Fu .
$$

Setting the derivative $Ku-F$ to zero gives $u_*=F/K$. Substitution gives

$$
E_0(u_*)=\frac{F^2}{2K}-\frac{F^2}{K}=-\frac{F^2}{2K}.
$$

At $u=0.2$ Å, $D$ is $0.370+1.070=1.440$ eV for boron and $0.653+0.617=1.270$ eV for aluminium, so $F=7.20$ and 6.35 eV/Å. The estimates are then:

- boron: $u_*=7.20/18.5=0.39$ Å, gain $7.20^2/(2\times18.5)=1.40$ eV;
- aluminium: $u_*=6.35/32.7=0.19$ Å, gain $6.35^2/(2\times32.7)=0.62$ eV.

The full cluster curves give 0.40 Å and 1.43 eV for boron, and 0.24 Å and 0.63 eV for aluminium. The gains differ by a factor of about 2.3, of which the stiffness supplies 1.8 and the squared force 1.3.

Aluminium also moves in the cluster. An isolated cluster gives the hole nowhere else to go, so it cannot decide between a shallow and a localized acceptor.

## Is size the cause?

The two atoms differ in more than size. Exchanging their relative cage sizes separates these influences. In the host, the ratio of cage radius to natural bond length is 1.12 for boron and 0.91 for aluminium. Cages of 1.55 Å for boron and 2.30 Å for aluminium change the ratios to 0.92 and 1.11. With $u$ held at 0.4 Å, $E_0$ becomes −0.67 eV for boron and −1.16 eV for aluminium. The order reverses, as expected if the fit of atom to cage controls it. The fixed displacement overstates the margin, because 0.4 Å lies past the minimum in boron's tight cage. At their own minima the energies are about −0.96 eV for boron (near 0.24 Å) and −1.18 eV for aluminium (near 0.46 Å), a reversal of about 0.2 eV. The test does not separate the changes in $W$ and $D$, so it supports this cause without proving it.

## The price of leaving the band

A shallow hole lowers its energy by spreading over many carbon sites. Represent it by one orbital per carbon on the face-centred cubic carbon lattice, with hopping $t$ to twelve neighbours $\mathbf R$ of length $a/\sqrt2$. Count hole energy downward from the valence band, so that the band edge is the lowest hole energy:

$$
\varepsilon(\mathbf k)=-t\sum_{\mathbf R}\cos(\mathbf k\cdot\mathbf R)
\simeq-12t+\frac t2\sum_{\mathbf R}(\mathbf k\cdot\mathbf R)^2 .
$$

By cubic symmetry the last sum is $12(a^2/2)k^2/3=2a^2k^2$. Hence $\varepsilon\simeq-12t+ta^2k^2$, and comparison with $\hbar^2k^2/2m$ gives

$$
t=\frac{\hbar^2}{2ma^2}.
$$

A hole confined to one site has no hopping energy, so confinement costs $12t$. For rough SiC values, $a=4.36$ Å and $m$ equal to the free-electron mass, $t=0.200$ eV and $12t=2.41$ eV.

The ionized acceptor attracts the hole with a Coulomb energy screened by a permittivity of about 10. The central acceptor then binds its hole by 0.133 eV, close to the hydrogen-like estimate $13.6/10^2=0.136$ eV. Only 2.5% of the hole is on C1 and 9.9% on all four neighbours. These values are for a sphere of radius 24 Å; at 34 Å they become 0.134 eV, 2.4% and 9.4%.

Displacement changes the four carbon levels. To first order the changes are proportional to $\mathbf v_1\cdot\mathbf v_i$, so the hole energy falls by $D$ on C1 and rises by $D/3$ on each of the other three. The model keeps this ratio at finite $u$. For equal weights $w$ the total change is $-wD+3w(D/3)=0$: a symmetric hole exerts no linear force.

The real valence band is degenerate, so some linear force can survive. To estimate it for aluminium, give the 9.9% shell weight the $t_2$ pattern. C1 then has 0.074 and each other carbon 0.008, which gives a force $(0.074-0.008)F=0.066F$. For so small a displacement the curvature at the centre applies. The displacement is about $0.066\times6.35/39.0=0.011$ Å, and the gain is $(0.066\times6.35)^2/(2\times39.0)$ eV, about 2 meV. A spread-out hole hardly moves the atom.

## Weighing the three contributions

Compare a hole confined to C1 with the central shallow state. At 1.888 Å its Coulomb attraction is $14.4/(10\times1.888)=0.76$ eV. Without hopping, the energy difference is

$$
\Delta E\simeq E_0(u_*)+12t+0.13-0.76\ \text{eV}.
$$

For boron this is $-1.43+2.41+0.13-0.76=+0.35$ eV; for aluminium, $-0.63+2.41+0.13-0.76=+1.15$ eV. Leakage to the twelve neighbouring carbons lowers the localized state by about $12t^2/\Delta$, where $\Delta$ is their energy separation from C1. With $\Delta\approx3$ eV for boron, this is about 0.16 eV. The estimate ignores hopping among those neighbours. The full lattice gives 0.19 eV at the same well depth, and boron's relaxed localized state, near $u=0.35$ Å, lies about 0.13 eV above the central one. Boron narrowly misses localization, and aluminium misses it widely.

Minimizing the full lattice energy agrees: with these parameters both dopants stay central. The model gives the right order but does not reproduce off-centre boron at this point. As $t$ is raised in steps of 0.02 eV, boron remains off centre up to $t=0.18$ eV and aluminium up to 0.10 eV, or band costs of 2.16 and 1.20 eV. Between these thresholds boron is displaced and aluminium is central. The nominal $t=0.200$ eV lies just above the window.

A small change can therefore decide boron's fate. With permittivity 7, boron moves by 0.36 Å, lowers its energy by 0.043 eV and has 91% of its hole on C1. Aluminium stays central, with 5% there. Close to the ion, screening is weaker than in the bulk, which favours localization. But the value 7 was applied at all distances, so this case measures sensitivity and is not a better description of SiC. A lighter hole works the other way: at mass 0.6 and permittivity 10 both dopants are central.

## How far the numbers carry

Correlation, included by second-order perturbation theory (MP2), changes $E_0(0.4\ \text{Å})$ from −1.43 to −1.10 eV for boron and from −0.42 to −0.23 eV for aluminium. The order survives, but boron's gain at this displacement shrinks by about a quarter. The basis is small and has no polarization functions. With 6-31G* on X and C, the Hartree–Fock values of $W$, $D$ and $E_0$ at 0.4 Å become 1.31, 2.69 and −1.39 eV for boron and 1.95, 2.45 and −0.50 eV for aluminium. Boron's advantage falls from 1.01 to 0.88 eV, still mostly from $W$ (0.64 eV), so the tabulated energies are uncertain by 0.05 to 0.25 eV from the basis alone. Moving the carbons part-way towards each dopant's natural bond length, to 1.77 Å for boron and 1.95 Å for aluminium, changes the Hartree–Fock values of $E_0(0.4\ \text{Å})$ to −1.29 and −0.61 eV. The difference then falls from 1.01 to 0.68 eV. The correlation and cage shifts are at least three times the 0.043 eV lowering found above, so the absolute threshold is uncertain. If the correlation shift grows in proportion to $u$, boron's threshold at permittivity 10 falls to about $t=0.15$ eV, further below the nominal 0.200 eV.

Zero-point motion along $u$ changes the balance less. With its neighbours fixed, boron has about 43 meV of zero-point energy along $u$ at the cluster minimum. The central curvature of 19.6 eV/Å$^2$ also gives about 43 meV, so the two nearly cancel. Perpendicular to $u$, the cluster's stiffness at the displaced position is 19.5 eV/Å$^2$, so those two modes nearly cancel as well. This comparison leaves out the response of the spread-out hole to the atom's motion. The thermal energy at 300 K is 26 meV, comparable with the lowering at permittivity 7; in that marginal case both configurations could matter at room temperature.

In real SiC, the ionization energies are roughly 0.2 eV for aluminium and 0.3 eV for shallow boron, and boron's carbon neighbour carries very roughly 40% of the spin. The model's 0.13 eV binding is too small for aluminium, and its 91% localization is far too strong for boron. A hole mass near one and a permittivity near 10 are reasonable rough values, but a single isotropic band is not: the real band is degenerate and anisotropic. How far that moves the threshold has not been calculated. Spin–orbit coupling, the inequivalent sites of hexagonal SiC and the hydrogen caps also remain unassessed.

The calculation thus supports a conditional explanation. Boron's site is softer, most likely because the atom fits its cage loosely, so a hole on one carbon gains more from displacement than it does beside aluminium. If the band cost lies between the two thresholds, that difference separates an off-centre acceptor from a shallow one. That real SiC lies in this range is inferred from the observed behaviour of the two dopants; the model places it above boron's threshold, narrowly at the Hartree–Fock level and by more with correlation. The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
host Si-C bond: 1.888 angstrom
B: natural X-C bond of ion (fit): 1.68 angstrom
  u (angstrom), W (eV), E0 (eV), spin on C1
  0.0  0.000  0.000  0.89
  0.2  0.370  -1.070  0.98
  0.4  1.419  -1.434  1.06
  0.6  3.065  -1.010  1.12
  0.8  5.220  0.247  1.16
B: cluster minimum u: 0.40 angstrom
B: cluster energy gain: 1.434 eV
B: E0(0.4) with MP2: -1.097 eV
B: E0(0.4), relaxed cage 1.77 angstrom: -1.291 eV
B: E0(0.4), exchanged cage 1.55 angstrom: -0.667 eV
B: cage/natural bond, host and exchanged: 1.12, 0.92
Al: natural X-C bond of ion (fit): 2.06 angstrom
  u (angstrom), W (eV), E0 (eV), spin on C1
  0.0  0.000  0.000  0.94
  0.2  0.653  -0.617  1.02
  0.4  2.203  -0.423  1.07
  0.6  4.181  0.236  1.12
  0.8  6.296  1.164  1.15
Al: cluster minimum u: 0.24 angstrom
Al: cluster energy gain: 0.631 eV
Al: E0(0.4) with MP2: -0.233 eV
Al: E0(0.4), relaxed cage 1.95 angstrom: -0.609 eV
Al: E0(0.4), exchanged cage 2.30 angstrom: -1.155 eV
Al: cage/natural bond, host and exchanged: 0.91, 1.11
largest interpolation error at u=0.3 (Al): 0.0011 eV
hopping for hole mass 1: 0.200 eV
band cost of one-site hole, 12t: 2.41 eV
central acceptor binding: 0.133 eV
central hole weight on C1 and on four C: 0.025, 0.099
crystal: u (angstrom), lowering (eV), C1 weight
B, mass 1, permittivity 10: 0.00, 0.000, 0.025
Al, mass 1, permittivity 10: 0.00, 0.000, 0.025
B, mass 0.6, permittivity 10: 0.00, 0.000, 0.010
Al, mass 0.6, permittivity 10: 0.00, 0.000, 0.010
B, mass 1, permittivity 7: 0.36, 0.043, 0.910
Al, mass 1, permittivity 7: 0.00, 0.000, 0.051
B: off centre up to t (scan to 0.60): 0.18 eV
B: same as band cost 12t: 2.16 eV
Al: off centre up to t (scan to 0.60): 0.10 eV
Al: same as band cost 12t: 1.20 eV
B zero-point energy along u: 43 meV
thermal energy at 300 K: 26 meV
```

The molecular numbers use the small basis 3-21G, STO-3G and are not converged values.
